# How Far Is Hafnia Breakdown from Electromechanical Collapse?: a program that tests the result

```python
"""Stark-Garton electromechanical collapse of a hafnia film.

Result under test, in atomic units:
    F_c = exp(-1/2) * sqrt(4*pi*Y/kappa)
F_c   : voltage at collapse divided by the unstressed thickness
Y     : Young's modulus;  kappa : relative permittivity
lam   : thickness divided by unstressed thickness
The film has fixed area and compressive stress Y*ln(1/lam).
Collapse is found independently as the loss of the local energy minimum.
Rough material inputs are marked in the printed output.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
field_au = hartree / (const.e * bohr)       # V/m
pressure_au = hartree / bohr**3             # Pa
hartree_ev = hartree / const.e
MV_CM = 1.0e8                               # V/m
GPA = 1.0e9                                 # Pa

young = 200.0 * GPA
kappa = 20.0
thickness = 4.0e-9
breakdown = 5.0 * MV_CM
breakdown_high = 10.0 * MV_CM
poisson = 0.3
barrier_ev = 1.5
mass = 0.2
gap_ev = 5.7
trial_n = 5.0
strengths = np.array([1.0, 10.0]) * GPA

eps = kappa * const.epsilon_0
field_scale = np.sqrt(young / eps)
young_au = young / pressure_au


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Energies are divided by Y*d0 and fields by sqrt(Y/eps).
def log_energy(lam):
    return lam * np.log(lam) - lam + 1.0


def linear_energy(lam):
    return 0.5 * (1.0 - lam)**2


def spreading_energy(lam):
    return 0.5 * np.log(lam)**2


def find_collapse(elastic, capacitance_power):
    """Largest reduced field with a local minimum, and its position."""
    lam = np.linspace(0.2, 1.05, 17001)
    stored = elastic(lam)
    capacitance = lam**(-capacitance_power)

    def minima(x):
        g = stored - 0.5 * x**2 * capacitance
        inside = (g[1:-1] < g[:-2]) & (g[1:-1] < g[2:])
        return lam[1:-1][inside]

    low, high = 0.001, 2.0
    assert len(minima(low)) > 0 and len(minima(high)) == 0
    for _ in range(45):
        middle = 0.5 * (low + high)
        if len(minima(middle)) > 0:
            low = middle
        else:
            high = middle
    return low, minima(low)[-1]


# Electrostatic pressure from energies at fixed voltage and fixed charge.
def pressure_from_energy(field):
    voltage = field * thickness
    charge = eps * field
    h = 1.0e-4 * thickness

    def fixed_voltage(d):
        return -0.5 * eps * voltage**2 / d

    def fixed_charge(d):
        return 0.5 * charge**2 * d / eps

    return [(u(thickness + h) - u(thickness - h)) / (2.0 * h)
            for u in (fixed_voltage, fixed_charge)]


def pressure_formula(field):
    return kappa * (field / field_au)**2 / (8.0 * np.pi) * pressure_au


for test_field in (breakdown, breakdown_high):
    for value in pressure_from_energy(test_field):
        assert close(value, pressure_formula(test_field), 1e-6)

# Main result: formula in atomic units, energy search in SI units.
true_field = np.sqrt(4.0 * np.pi * young_au / kappa) * field_au
collapse = np.exp(-0.5) * true_field
x_log, lam_log = find_collapse(log_energy, 1.0)
assert close(x_log * field_scale, collapse, 1e-5)
assert close(lam_log, np.exp(-0.5), 1e-3)
assert close(x_log * field_scale / lam_log, true_field, 1e-3)
collapse_pressure = pressure_formula(true_field)
assert close(collapse_pressure, young * np.log(1 / lam_log), 2e-3)


# Model strain, at constant permittivity, from the zero of a
# finite-difference energy slope.
def equilibrium_strain(field):
    x = field / field_scale
    h = 1.0e-4

    def energy(lam):
        return log_energy(lam) - 0.5 * x**2 / lam

    def slope(lam):
        return (energy(lam + h) - energy(lam - h)) / (2.0 * h)

    return 1.0 - brentq(slope, 0.9, 1.04, xtol=1e-14)


strain = pressure_formula(breakdown) / young
strain_high = pressure_formula(breakdown_high) / young
assert close(equilibrium_strain(breakdown), strain, 2e-3)
assert close(equilibrium_strain(breakdown_high), strain_high, 2e-3)

needed_young = (np.e * kappa * (breakdown / field_au)**2
                / (4.0 * np.pi) * pressure_au)
assert close(x_log * np.sqrt(needed_young / eps), breakdown, 1e-5)

# Other elastic descriptions.
linear_collapse = np.sqrt(8.0 / 27.0) * true_field
x_linear, lam_linear = find_collapse(linear_energy, 1.0)
assert close(x_linear * field_scale, linear_collapse, 1e-5)
assert close(lam_linear, 2.0 / 3.0, 1e-3)

spreading_collapse = collapse / np.sqrt(2.0)
x_spread, _ = find_collapse(spreading_energy, 2.0)
assert close(x_spread * field_scale, spreading_collapse, 1e-5)

modulus_ratio = (1 - poisson) / ((1 + poisson) * (1 - 2 * poisson))
compliance = (1 + poisson) * np.eye(3) - poisson * np.ones((3, 3))
assert close(np.linalg.inv(compliance)[2, 2], modulus_ratio, 1e-12)
clamped_collapse = collapse * np.sqrt(modulus_ratio)


# Permittivity proportional to lam**(-n).
def varying_collapse(n):
    return collapse * np.sqrt(2.0 / ((n + 1.0) * (n + 2.0)))


ratio = collapse / breakdown
needed_n = 0.5 * (-3.0 + np.sqrt(1.0 + 8.0 * ratio**2))
x_varying, _ = find_collapse(log_energy, 1.0 + trial_n)
assert close(x_varying * field_scale, varying_collapse(trial_n), 1e-4)
x_needed, _ = find_collapse(log_energy, 1.0 + needed_n)
assert close(x_needed * field_scale, breakdown, 1e-3)

# Fields at which the electrostatic pressure equals trial strengths.
strength_fields = np.sqrt(
    8.0 * np.pi * strengths / pressure_au / kappa) * field_au
for field, strength in zip(strength_fields, strengths):
    assert close(pressure_from_energy(field)[0], strength, 1e-6)


# Triangular-barrier tunnelling, without image lowering.
def tunnel_exponent(field):
    phi = barrier_ev / hartree_ev
    f = field / field_au
    return 4.0 * np.sqrt(2.0 * mass) * phi**1.5 / (3.0 * f)


def tunnel_integral(field):
    phi = barrier_ev / hartree_ev
    f = field / field_au
    width = phi / f

    def decay(x):
        return 2.0 * np.sqrt(2.0 * mass * max(phi - f * x, 0.0))

    return quad(decay, 0.0, width, epsabs=1e-10)[0]


for field in (breakdown, collapse):
    assert close(tunnel_integral(field), tunnel_exponent(field), 1e-6)
assert tunnel_exponent(collapse) < 1.0 < tunnel_exponent(breakdown)

# The margin must survive each separately sized correction.
estimates = [collapse, linear_collapse, spreading_collapse,
             clamped_collapse, varying_collapse(trial_n),
             *strength_fields]
assert min(estimates) > 3.0 * breakdown_high
thin_spot = breakdown * thickness / collapse
assert thin_spot < 0.1e-9


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Young's modulus", young / GPA, "GPa")
show("Relative permittivity", kappa)
show("Film thickness", thickness * 1e9, "nm")
show("Rough breakdown field", breakdown / MV_CM, "MV/cm")
show("Generous breakdown field", breakdown_high / MV_CM, "MV/cm")
show("Young's modulus, atomic units", young_au, "a.u.")
show("Collapse field, atomic units", collapse / field_au, "a.u.")
show("Collapse apparent field", collapse / MV_CM, "MV/cm")
show("Same field converted", collapse * 1e-10, "V/angstrom")
show("Collapse field from energy search",
     x_log * field_scale / MV_CM, "MV/cm")
show("True field at collapse", true_field / MV_CM, "MV/cm")
show("Thickness ratio at collapse", np.exp(-0.5))
show("Compression at collapse", 100 * (1 - np.exp(-0.5)), "%")
show("Pressure at collapse", collapse_pressure / GPA, "GPa")
show("Collapse voltage", collapse * thickness, "V")
show("Breakdown voltage", breakdown * thickness, "V")
show("Collapse / rough breakdown", ratio, digits=3)
show("Collapse / generous breakdown", collapse / breakdown_high,
     digits=3)
show("Pressure at rough breakdown",
     pressure_formula(breakdown) / GPA, "GPa", 3)
show("Strain at rough breakdown", strain, digits=3)
show("Strain at generous breakdown", strain_high, digits=3)
show("Modulus needed for collapse at breakdown",
     needed_young / GPA, "GPa", 3)
show("Actual / needed modulus", young / needed_young, digits=3)
show("Thin spot needed at breakdown voltage", thin_spot * 1e9, "nm", 2)
show("Linear-law collapse", linear_collapse / MV_CM, "MV/cm", 3)
show("Free-spreading collapse", spreading_collapse / MV_CM, "MV/cm", 3)
show("Rough Poisson ratio", poisson)
show("Clamped / Young's modulus", modulus_ratio, digits=3)
show("Clamped-film collapse", clamped_collapse / MV_CM, "MV/cm", 3)
show("Trial permittivity exponent n", trial_n)
show("Collapse with trial n", varying_collapse(trial_n) / MV_CM,
     "MV/cm", 3)
show("n needed for collapse at breakdown", needed_n, digits=3)
for strength, field in zip(strengths, strength_fields):
    show(f"Field for trial strength {strength / GPA:.0f} GPa",
         field / MV_CM, "MV/cm", 3)
show("Rough tunnel barrier", barrier_ev, "eV")
show("Rough tunnelling mass", mass, "electron masses")
show("Rough band gap", gap_ev, "eV")
show("Tunnel exponent at breakdown", tunnel_exponent(breakdown),
     digits=3)
show("Tunnel exponent at collapse, compression ignored", tunnel_exponent(collapse), digits=2)
show("Barrier width at breakdown", barrier_ev / breakdown * 1e9, "nm", 3)
show("Barrier width at collapse, compression ignored", barrier_ev / collapse * 1e9, "nm", 2)
show("Distance for gap-sized drop at collapse, compression ignored",
     gap_ev / collapse * 1e9, "nm", 2)
print("tests ok")
```

It prints:

```
Young's modulus: 200 GPa
Relative permittivity: 20
Film thickness: 4 nm
Rough breakdown field: 5 MV/cm
Generous breakdown field: 10 MV/cm
Young's modulus, atomic units: 0.006798 a.u.
Collapse field, atomic units: 0.03964 a.u.
Collapse apparent field: 203.8 MV/cm
Same field converted: 2.038 V/angstrom
Collapse field from energy search: 203.8 MV/cm
True field at collapse: 336.1 MV/cm
Thickness ratio at collapse: 0.6065
Compression at collapse: 39.35 %
Pressure at collapse: 100 GPa
Collapse voltage: 81.53 V
Breakdown voltage: 2 V
Collapse / rough breakdown: 40.8
Collapse / generous breakdown: 20.4
Pressure at rough breakdown: 0.0221 GPa
Strain at rough breakdown: 0.000111
Strain at generous breakdown: 0.000443
Modulus needed for collapse at breakdown: 0.12 GPa
Actual / needed modulus: 1.66e+03
Thin spot needed at breakdown voltage: 0.098 nm
Linear-law collapse: 183 MV/cm
Free-spreading collapse: 144 MV/cm
Rough Poisson ratio: 0.3
Clamped / Young's modulus: 1.35
Clamped-film collapse: 236 MV/cm
Trial permittivity exponent n: 5
Collapse with trial n: 44.5 MV/cm
n needed for collapse at breakdown: 56.2
Field for trial strength 1 GPa: 33.6 MV/cm
Field for trial strength 10 GPa: 106 MV/cm
Rough tunnel barrier: 1.5 eV
Rough tunnelling mass: 0.2 electron masses
Rough band gap: 5.7 eV
Tunnel exponent at breakdown: 11.2
Tunnel exponent at collapse, compression ignored: 0.28
Barrier width at breakdown: 3 nm
Barrier width at collapse, compression ignored: 0.074 nm
Distance for gap-sized drop at collapse, compression ignored: 0.28 nm
tests ok
```
